QUESTION

How much of the temperature dependence of a soft-breakdown current can Fermi smearing explain?

I model the reset state of an HfO₂ memory cell as one narrow constriction through which electrons tunnel between two metallic contacts. A soft-breakdown path in a gate oxide can be given the same model. The transmission probability at energy E is taken as

D(E) = exp[α(E − Φ)],

with an assumed slope α = 5 per eV and an assumed barrier height Φ = 1 eV at the lower of the two temperatures below. I also assume that the fraction b = 0.5 of the applied voltage raises the Fermi level of one contact, while the rest lowers that of the other.

Suppose that the current at a fixed voltage of 0.1 V grows by a factor of 1.5 when the temperature goes from 300 K to 400 K. (This is an invented reading, for the sake of the exercise.) Can the thermal broadening of the Fermi functions in the contacts produce this growth? If it cannot, what has to change with temperature?

ANSWER

Short version: broadening multiplies the zero-temperature current by

S(a) = πa / sin(πa), with a = αkT and 0 < a < 1,

and this factor is the same at every voltage. With your parameters it grows by 2.2 percent between the two temperatures, so it cannot supply the 50.0 percent of your reading. The remainder has to come from a parameter of the constriction that itself depends on temperature. If α, b and the number of conducting channels stay fixed, that parameter is Φ. Here is the derivation.

1. Premises and conventions

Energies are counted from the common Fermi level of the contacts at zero voltage, and Φ is counted from the same level. The elementary charge e is positive, k is the Boltzmann constant, h is the Planck constant and T is the absolute temperature. I take V > 0, and I is the magnitude of the current.

The electrons do not interact, they cross the constriction elastically, and each contact is in equilibrium at temperature T. There is one channel with two spin states. Under these conditions the Landauer formula gives

I = (2e/h) ∫ D(E) [f(E − μL) − f(E − μR)] dE,

f(ε) = 1 / [1 + exp(ε/kT)],

μL = b eV, μR = −(1 − b) eV, 0 ≤ b ≤ 1.

The two Fermi levels differ by μL − μR = eV, as they must. The integral runs over all energies from −∞ to +∞. The parameters α, Φ and b depend on neither E nor V. They may depend on T, because the integral is done at one temperature at a time.

2. Reduction to one integral

Insert D(E) and take the constant exp(−αΦ) out of the integral. What remains is the difference of two integrals of the same kind:

I = (2e/h) exp(−αΦ) [K(μL) − K(μR)],

K(μ) = ∫ exp(αE) f(E − μ) dE.

Substitute E = μ + kT x. Then dE = kT dx and exp(αE) = exp(αμ) exp(ax), so that

K(μ) = kT exp(αμ) J(a),

J(a) = ∫ exp(ax) / (1 + exp(x)) dx, from −∞ to +∞.

The Fermi level has left the integral and survives as the prefactor exp(αμ). This is why the thermal factor will not depend on voltage.

When does J(a) exist? For x > 0 the denominator lies between exp(x) and 2 exp(x), so the integrand falls off like exp[−(1 − a)x], which requires a < 1. For x < 0 the denominator lies between 1 and 2, so the integrand behaves like exp(ax), which requires a > 0. Both K(μL) and K(μR) are therefore finite for 0 < a < 1, and splitting the current into two integrals was allowed.

3. The integral J(a)

Consider F(z) = exp(az) / (1 + exp(z)) in the complex plane. Integrate it counterclockwise around the rectangle with corners −X, X, X + 2πi and −X + 2πi, and let X grow without limit.

• The lower side gives J(a).

• On the upper side z = x + 2πi. The denominator is unchanged and the numerator gains the factor exp(2πia). This side is traversed from right to left, so it gives −exp(2πia) J(a).

• On the right side |F| is at most exp(aX) / (exp(X) − 1), which tends to zero because a < 1. On the left side |F| is at most exp(−aX) / (1 − exp(−X)), which tends to zero because a > 0. Both sides have the fixed length 2π, so their contributions vanish.

Inside the rectangle the denominator is zero at z = iπ and nowhere else. Its derivative there is exp(iπ) = −1, so the pole is simple and the residue is exp(iπa)/(−1) = −exp(iπa). The residue theorem gives

[1 − exp(2πia)] J(a) = −2πi exp(iπa).

Divide both sides by exp(iπa). The bracket becomes exp(−iπa) − exp(iπa) = −2i sin(πa), and hence

J(a) = π / sin(πa).

4. The current

Since kT = a/α, the result for K can be written as

K(μ) = (1/α) exp(αμ) · πa / sin(πa).

Put in the two Fermi levels:

I = (2e/(hα)) exp(−αΦ) { exp[αb eV] − exp[−α(1 − b) eV] } · πa / sin(πa).

This is the full result for 0 < αkT < 1.

To identify the last factor, repeat the calculation at zero temperature. There f is a step, and K(μ) is the integral of exp(αE) from −∞ to μ, which equals exp(αμ)/α. So everything in front of the last factor is the zero-temperature current for the same α, Φ and b, and S(a) = πa/sin(πa) is the thermal smearing factor.

At small voltage the curly bracket becomes αb eV + α(1 − b) eV = α eV. The parameter b drops out, and the zero-bias conductance is

(2e²/h) exp(−αΦ) S(a).

The smearing factor is therefore present in the linear conductance as well.

5. Why the factor exceeds 1

Integrate K(μ) by parts. The boundary terms exp(αE) f(E − μ)/α vanish at both ends for 0 < a < 1, which leaves

K(μ) = (1/α) exp(αμ) ∫ exp(αε) w(ε) dε, w = −df/dε.

Comparison with section 4 shows that S(a) is the average of exp(αε) over the thermal weight w. This weight is even in ε and has unit area. The odd part of the exponential averages to zero, and with ε = kT x we get

S(a) = ∫ cosh(ax) / [4 cosh²(x/2)] dx.

For every x other than zero, cosh(ax) is larger than 1 and grows with a. Hence S(a) > 1, and at fixed α it rises with temperature. 

For small a, the series sin y = y − y³/6 + … with y = πa gives

S(a) = 1 + (παkT)²/6 + terms of fourth order in a.

The smearing correction thus starts with the square of the temperature.

6. What the condition αkT < 1 does and does not secure

At high energy the difference of the two Fermi functions is proportional to exp(−E/kT), while D(E) grows as exp(αE). For αkT ≥ 1 their product does not decay and the integral diverges. That divergence belongs to the pure exponential, which exceeds 1 for E > Φ, where it can no longer be a probability.

So αkT < 1 secures a finite integral, but by itself it does not secure that the exponential may be used. To test that, compare with a transmission that has the same low-energy tail and saturates at 1:

Ds(E) = u/(1 + u), u = exp[α(E − Φ)].

Call its current Is. Since u − u/(1 + u) = u²/(1 + u), which is positive and smaller than u², and since f(E − μL) > f(E − μR) for V > 0,

0 < I − Is < (2e/h) ∫ u² [f(E − μL) − f(E − μR)] dE.

The integral on the right is the one already solved, with 2α in place of α. It converges for 2a < 1. Write X = exp[αb eV] and Y = exp[−α(1 − b) eV]. The right-hand side is then

(2e/(2hα)) exp(−2αΦ) (X² − Y²) S(2a).

Divide by I and use (X² − Y²)/(X − Y) = X + Y together with S(2a)/S(a) = 2 sin(πa)/sin(2πa) = 1/cos(πa). The result is

0 < (I − Is)/I < B, B = exp(−αΦ) (X + Y) / [2 cos(πa)].

The exponential form is thus justified, relative to this saturating transmission, when B is small compared with 1.

7. Temperature dependence beyond smearing

With α, b, Φ and V fixed, the current ratio between temperatures T₁ and T₂ is S(a₂)/S(a₁), where a₁ = αkT₁ and a₂ = αkT₂. If a reading exceeds this ratio, then within the model at least one of the quantities held fixed has changed. The candidates are Φ, α, b and the number of channels, since N identical parallel channels multiply the current by N.

The voltage dependence narrows the choice. A change in Φ or in N multiplies the whole current–voltage curve by one number, and so does smearing. A change in α or b alters the curly bracket. If the measured ratio varies with V, a shift of Φ alone therefore cannot account for it.

Now let Φ be the one parameter that varies. Taking the logarithm of the current and differentiating at fixed V gives

d ln I/dT = [1 − πa cot(πa)]/T − α dΦ/dT.

The first term is smearing and the second is the barrier. A barrier that falls with temperature raises the current. Between two temperatures the ratio r = I(T₂)/I(T₁) is

r = [S(a₂)/S(a₁)] exp{α[Φ(T₁) − Φ(T₂)]},

and solving for the barrier change gives

Φ(T₁) − Φ(T₂) = (1/α) ln[ r S(a₁)/S(a₂) ].

8. Your numbers

All results below belong to the model with the assumed α, Φ and b.

Smearing factors. The products αkT are 0.129 at 300 K and 0.172 at 400 K. Both are below 1/2, so the current formula and the bound B both apply. The factors are

S(a₁) = 1.028 and S(a₂) = 1.051.

The current at 300 K and 0.1 V is 54.2 nA, of which smearing contributes the factor S(a₁).

Smearing alone. With Φ held at 1 eV, the current would grow by the factor

S(a₂)/S(a₁) = 1.022,

against the 1.5 of your reading.

Check of the exponential. For this fixed Φ the bound B is 0.76 percent at 300 K and 0.81 percent at 400 K. With the saturating transmission the growth factor therefore lies between [S(a₂)/S(a₁)](1 − B₂) = 1.014 and [S(a₂)/S(a₁)]/(1 − B₁) = 1.030, where B₁ and B₂ are the two bounds. The conclusion stands: smearing does not produce your reading.

Required barrier change. If α, b and the number of channels are fixed, the exponential model needs

Φ(T₁) − Φ(T₂) = (1/α) ln(1.5/1.022) = 76.8 meV.

The barrier must fall from 1 eV to 0.923 eV, a mean slope of −0.768 meV/K. At the lowered barrier and 400 K the bound B is 1.2 percent. Inserting the lowered barrier into the current formula gives 81.3 nA at 400 K, which is 1.5 times the current at 300 K.